\section*{Why side groups can make nearly 90-degree superexchange antiferromagnetic}

\section*{The question}

In CuGeO$_3$ neighbouring Cu ions share two oxygens, with a Cu--O--Cu angle near $98^\circ$. At $90^\circ$ the familiar superexchange argument gives ferromagnetism: the two Cu holes enter different, orthogonal oxygen orbitals, and Hund's coupling favours parallel spins. How can a nonmagnetic Ge ion, bonded to the oxygen but not to Cu, push this exchange towards antiferromagnetism?

\section*{The mechanism: two paths that cancel}

Take $c$ along the Cu chain and $b$ perpendicular to it in the Cu$_2$O$_2$ plane; this $b$ is a local axis, not the crystal $b$ axis. Each bridging oxygen has an orbital $p_c$ and an orbital $p_b$, which points along the bisector of the bridge, towards the side group. The out-of-plane $p$ orbital is left out. I count holes: $\Delta_b$ and $\Delta_c$ are the energies needed to move a hole from Cu into $p_b$ or $p_c$.

The Cu hole occupies an orbital of the form $cb$, whose lobes point towards the oxygens. It is odd under reflection of either axis. For a $\sigma$ bond of direction $(l,m)$ from Cu to O, the hoppings to $(p_c,p_b)$ are $t\,(2lm)(l,m)$. For the upper oxygen the directions from Cu 1 and Cu 2 are
\[
(\sin\tfrac{\theta}{2},\cos\tfrac{\theta}{2}),\qquad
(-\sin\tfrac{\theta}{2},\cos\tfrac{\theta}{2}),
\]
so $2lm=\pm\sin\theta$ and
\begin{align}
T_1&=(\gamma,\beta),\qquad T_2=(\gamma,-\beta),\\
\gamma&=t\sin\theta\sin\tfrac{\theta}{2},\qquad
\beta=t\sin\theta\cos\tfrac{\theta}{2}.
\end{align}
A hole passing from one Cu to the other through orbital $m$ has the second-order amplitude $-T_{1m}T_{2m}/\Delta_m$. One oxygen therefore gives
\begin{equation}
\tau=\frac{\beta^2}{\Delta_b}-\frac{\gamma^2}{\Delta_c}.
\label{tau}
\end{equation}
For the lower oxygen $T_1=(-\gamma,\beta)$ and $T_2=(-\gamma,-\beta)$. The products are the same, so the two oxygens add to $2\tau$.

If $\Delta_b=\Delta_c=\Delta$, then $\cos^2(\theta/2)-\sin^2(\theta/2)=\cos\theta$ gives
\begin{equation}
\tau=\frac{t^2\sin^2\theta\cos\theta}{\Delta}.
\end{equation}
This vanishes at $90^\circ$. Cancellation requires $\beta^2/\Delta_b=\gamma^2/\Delta_c$, so equal path strengths are not enough if the energies differ. At $90^\circ$, where $\beta^2=\gamma^2=t^2/2$, unequal levels $\Delta_{b,c}=\Delta\pm\delta/2$ leave
\begin{equation}
\tau=\frac{t^2}{2}\left(\frac1{\Delta_b}-\frac1{\Delta_c}\right)
=-\frac{t^2\delta}{2(\Delta^2-\delta^2/4)}.
\end{equation}
In the language of bond-directed orbitals, the level splitting mixes the orbital facing Cu 1 with the one facing Cu 2. A hole can now pass between the Cu ions.

For $\theta>90^\circ$, $\gamma>\beta$ and $\tau$ is already negative. Raising $\Delta_b$ relative to $\Delta_c$ makes it more negative, so Ge and the opening of the angle work together. A splitting of the opposite sign would work against the angle.

\section*{Why Ge splits the levels}

Let an empty Ge hybrid couple to $p_b$ with hopping $g$, and let $W$ be the cost of moving an electron to it from a filled oxygen shell. Repulsion on Ge is neglected. On oxygen, two holes in one orbital cost $U_p$, Hund's exchange is $J_p$, and the repulsion between different orbitals is $U'=U_p-2J_p$.

With no oxygen hole, both $p_b$ electrons can hop virtually to Ge, which lowers the energy by $2g^2/W$. A hole changes this gain.

\emph{Hole in $p_b$.} One electron remains there. Its hop leaves two holes in $p_b$. Pair hopping mixes $b^2$ with $c^2$, giving energies $U_p\pm J_p$, each with weight one half in $b^2$.

\emph{Hole in $p_c$.} Both $p_b$ electrons can still hop. One hop makes a parallel pair of holes, of energy $U'-J_p$. The other makes an antiparallel pair, half triplet and half singlet, of energies $U'-J_p$ and $U'+J_p$.

The hole levels therefore shift, to second order in $g$, by
\begin{align}
s_b&=\frac{2g^2}{W}-\frac{g^2}{2}\left[
\frac1{W+U_p+J_p}+\frac1{W+U_p-J_p}\right],\\
s_c&=\frac{2g^2}{W}-g^2\left[
\frac{3/2}{W+U'-J_p}+\frac{1/2}{W+U'+J_p}\right].
\end{align}
A $p_b$ hole blocks one of the stabilizing hops and a $p_c$ hole blocks neither, so $s_b>s_c$ for the parameters used here. A hybrid along the plane normal would not do this: for an isolated O--Ge unit, rotation about the normal turns $p_b$ into $p_c$, and both shift equally.

\section*{From hopping to exchange}

Write $H=J\,\mathbf S_1\cdot\mathbf S_2$, so that $J=E_T-E_S$ and $J>0$ is antiferromagnetic. To fourth order in Cu--O hopping, terms that return each hole to its own Cu without an exchange process are equal for singlet and triplet. Three kinds of two-hole intermediate state remain.

\emph{Both holes on one Cu.} The spatial singlet $(|12\rangle+|21\rangle)/\sqrt2$ reaches each doubly occupied Cu state, of energy $U_d$, with amplitude $\sqrt2\,(2\tau)$. The triplet is excluded by the Pauli principle. The two Cu sites give
\begin{equation}
J_d=2\,\frac{(2\sqrt2\,\tau)^2}{U_d}=\frac{16\tau^2}{U_d}.
\end{equation}

\emph{Both holes on oxygen.} Either hole may hop first, so the amplitude for the hole of Cu 1 in $m$ and that of Cu 2 in $n$ is
\begin{equation}
A_{mn}=T_{1m}T_{2n}\left(\frac1{\Delta_m}+\frac1{\Delta_n}\right).
\end{equation}
In the singlet ($+$) and triplet ($-$) the coefficient of $|mn\rangle$ is $(A_{mn}\pm A_{nm})/\sqrt2$. For different oxygens the pair energy is $\Delta_m+\Delta_n$, and subtracting the squares gives
\begin{equation}
J_{\rm diff}=2\sum_{m,n}\frac{A_{mn}A_{nm}}{\Delta_m+\Delta_n}
=2\sum_{m,n}v_mv_n\left(\frac1{\Delta_m\Delta_n^2}+\frac1{\Delta_m^2\Delta_n}\right),
\end{equation}
with $v_m=T_{1m}T_{2m}$. The sum has two orderings of the oxygens. Each contributes $2\tau\tau_2$ before the prefactor, so
\begin{equation}
J_{\rm diff}=8\tau\tau_2,\qquad
\tau_2=\frac{\beta^2}{\Delta_b^2}-\frac{\gamma^2}{\Delta_c^2}.
\end{equation}

On the same oxygen, $A_{bc}=-A_{cb}=\beta\gamma(1/\Delta_b+1/\Delta_c)$. The singlet therefore reaches only $b^2$ and $c^2$, with amplitudes $\sqrt2A_{bb}$ and $\sqrt2A_{cc}$, and the triplet reaches the antisymmetric $bc$ pair with amplitude $2A_{bc}$. With
\begin{equation}
a=\begin{pmatrix}2\beta^2/\Delta_b\\-2\gamma^2/\Delta_c\end{pmatrix},\quad
M=\begin{pmatrix}2\Delta_b+U_p&J_p\\J_p&2\Delta_c+U_p\end{pmatrix},
\end{equation}
the two oxygens contribute
\begin{equation}
J_{\rm same}=4a^{T}M^{-1}a-
\frac{2\left[2\beta\gamma(1/\Delta_b+1/\Delta_c)\right]^2}
{\Delta_b+\Delta_c+U'-J_p}.
\end{equation}

\emph{Direct Cu--O exchange $K$.} A hole from one Cu sits in $p_m$ beside the other Cu hole with probability $T_m^2/\Delta_m^2$. There the triplet is lowered by $K$ and the singlet raised by $K$. Two Cu holes and two oxygens give, to first order in $K$,
\begin{equation}
J_K=-8K\left(\frac{\beta^2}{\Delta_b^2}+\frac{\gamma^2}{\Delta_c^2}\right).
\end{equation}
The result is $J=J_d+J_{\rm diff}+J_{\rm same}+J_K$. It was tested against diagonalization of the two-hole Cu$_2$O$_2$ model, extrapolated to weak hopping, at $90^\circ$ with equal and split levels and at $98^\circ$ with split levels. The largest difference was $2.2\times10^{-5}$ of the largest term.

At $90^\circ$ with equal levels, $a=(t^2/\Delta)(1,-1)^T$ is an eigenvector of $M$ with eigenvalue $2\Delta+U_p-J_p$. Then
\begin{align}
J&=\frac{8t^4}{\Delta^2}\left[\frac1{2\Delta+U_p-J_p}-\frac1{2\Delta+U_p-3J_p}\right]-\frac{8Kt^2}{\Delta^2}\notag\\
&=-\frac{16t^4J_p}{\Delta^2(2\Delta+U_p-J_p)(2\Delta+U_p-3J_p)}-\frac{8Kt^2}{\Delta^2}<0.
\end{align}
This is the ferromagnetic baseline. Splitting the levels produces antiferromagnetism if the added kinetic exchange exceeds it.

\section*{The numbers}

Take rough values in the regime of CuGeO$_3$: $\Delta=3.5$, $t=1.1$, $U_d=8.5$, $U_p=4.0$, $J_p=0.6$, $g=3.0$ and $W=8.0$, all in eV. Diagonalizing one oxygen with its Ge orbital gives $s_b=1.258$ eV and $s_c=0.386$ eV, hence $\delta=0.872$ eV. The second-order formulas give $1.498-0.532=0.966$ eV, so they overestimate this splitting by about 11\%.

To isolate the splitting, the mean of $\Delta_b$ and $\Delta_c$ is held at 3.5 eV in all comparisons unless stated. Then $\Delta_b=3.936$ eV and $\Delta_c=3.064$ eV. At $90^\circ$,
\[
\tau=\frac{1.1^2}{2}\left(\frac1{3.936}-\frac1{3.064}\right)\ \mathrm{eV}
\approx-44\ \mathrm{meV}.
\]
With equal levels, opening the angle to $98^\circ$ gives $-47$ meV. For these parameters, the level splitting thus changes $\tau$ by about as much as opening the bridge by eight degrees. Both together give $-91$ meV.

With $\sigma$ bonds alone and $K=0$, the fourth-order terms at $98^\circ$ are, in meV,
\begin{align*}
\text{equal levels: }&4.2+5.1+(90.0-98.0)\approx1.2,\\
\text{split levels: }&15.5+28.3+(104.4-101.1)\approx47.2,
\end{align*}
in the order $J_d$, $J_{\rm diff}$, $J_{\rm same}$. Diagonalization at full hopping gives 1.9 and 20.7 meV. The direction survives, but fourth order is not quantitative here. At exactly $90^\circ$, still with $\sigma$ bonds alone and $K=0$, the diagonalized $J$ moves from $-5.3$ to $+0.6$ meV; the sign changes at $\delta=0.83$ eV, just below the splitting available. This sign change is fragile: with the three further effects below, $J$ at $90^\circ$ stays near $-30$ meV whether or not the levels are split. In that case O--O hopping already makes the two paths unequal, in the opposite sense, and the splitting reverses this imbalance instead of creating one.

Three further effects change $J$. In this Cu$_2$O$_2$ cluster at $98^\circ$, the first favours antiferromagnetism and the other two oppose it. Cu--O $\pi$ bonding, with a $\pi/\sigma$ ratio of 0.45, adds a hopping perpendicular to the bond proportional to $\cos\theta$. Above $90^\circ$ it increases $\gamma$ and reduces $\beta$, which strengthens the effect of the angle. Direct exchange $K=0.05$ eV is ferromagnetic. O--O hopping (0.90 eV for $\sigma$, $-0.25$ eV for $\pi$, at 2.5 \AA, scaled as $r^{-3}$) lowers the $p_b$ combination that couples to Cu more than the $p_c$ one, and so opposes Ge in this cluster. The diagonalized $J$ at $98^\circ$, in meV, is

\begin{center}
\begin{tabular}{lrrr}
Model & no Ge & split levels & explicit Ge\\
$\sigma$ bonds & 1.9 & 20.7 & 31.8\\
with $\pi$ & 23.6 & 55.2 & 68.8\\
with $K$ & $-19.6$ & $-1.9$ & 10.4\\
with O--O & $-7.6$ & 7.8 & 22.5\\
all three & $-18.0$ & 14.8 & 36.1
\end{tabular}
\end{center}

The last column treats the Ge orbitals explicitly, without effective levels. In every row Ge raises $J$, but the sign also depends on the other effects included. Explicit Ge gives a larger $J$ than the split levels do, so the effective levels do not capture its whole effect; most of the difference is a second source of imbalance. Bonding to Ge dilutes the oxygen orbital: a hole added to $p_b$ has weight 0.90 in the dressed level, against 0.99 for $p_c$. Scaling the hoppings to each orbital by the square root of its weight raises the split-level $J$ to 28.7 meV with $\sigma$ bonds alone and to 29.6 meV with all three effects; the remaining 3 to 7 meV is not accounted for.

With all three effects, the angle at which $J$ changes sign falls from $100.8^\circ$ to $96.3^\circ$ when the levels are split. These angles belong to the Cu$_2$O$_2$ cell; in the Cu$_2$O$_6$ cell described below they are $95.3^\circ$ and $90.2^\circ$, so only the shift of about five degrees carries over. Reversing the splitting at $98^\circ$ gives $-35.8$ meV, which confirms that its sign matters.

\section*{How far this describes CuGeO$_3$}

The explicit-Ge result, 36 meV or about 420 K, is several times the nearest-neighbour exchange of the real compound, which is roughly 10 meV. The parameters are rough, and $J$ is steep in the angle: at $99.2^\circ$ the values with all three effects become $-11.0$ meV without Ge and 26.4 meV with split levels. The small cluster is also a serious simplification. In the crystal each Cu has two more oxygens at the same distance. Adding them (Cu$_2$O$_6$) moves $J$ from $-18.0$ to 18.5 meV without Ge, and from 14.8 to 66.3 meV with split levels. The absolute $J$ is therefore not converged with cell size, and the larger cell is antiferromagnetic at $98^\circ$ even without Ge. There O--O hopping raises $J$ instead of lowering it. What persists in both cells is the increase due to the splitting: 33 meV in the smaller and 48 meV in the larger, where the levels of all six oxygens are split (38 meV if only the two bridging oxygens are). These Cu$_2$O$_6$ values keep O--O hopping only along the edges of the CuO$_4$ plaquettes; adding the diagonal pairs at 3.9 \AA\ gives 14.1 and 56.5 meV, an increase of 42 meV. A Cu$_3$O$_8$ cell without the diagonals gives 17.5 and 63.6 meV.

Other changes are smaller. Letting Ge raise the mean oxygen level as well reduces the explicit-Ge value to 22.7 meV. Tilting the Ge bond $20^\circ$ out of the plane, with the mean readjusted and the out-of-plane $p$ orbital still omitted, gives 29.7 meV; including that orbital lowers this to 27.3 meV. A Cu--O repulsion of 1 eV, with the cost of transfer to a bridging oxygen held fixed, gives $-22.4$ meV without Ge and 24.2 meV with split levels. Electrostatic fields of the surrounding ions, which can also split the oxygen levels, are left out, as are lattice motion and longer chains.

In the Cu$_2$O$_2$ models at $98^\circ$, then, Ge acts largely, though not only, by making two partly cancelling paths more unequal. Whether that makes the bond antiferromagnetic depends on the angle, on the size and sign of the splitting, and on the ferromagnetic exchange it must overcome. The remaining values are in the numerical output below.

\section*{Computed values}
\begin{verbatim}
Geometry: Cu-O 1.94 angstrom; angle 98.0 degrees
Mean Delta 3.50 eV; t_pd 1.10 eV; U_d 8.50 eV
U_p 4.00 eV; J_p 0.60 eV; K_pd 0.050 eV
pi/sigma magnitude ratio 0.45 (dimensionless)
O-O sigma 0.90 eV; pi -0.25 eV at 2.50 angstrom
O-Ge hopping 3.00 eV; transfer energy 8.00 eV
Ge shifts: p_b 1.2580 eV; p_c 0.3864 eV
Second-order shifts: p_b 1.4981 eV; p_c 0.5317 eV
Splitting 0.8716 eV; D_b 3.9358 eV; D_c 3.0642 eV
Bare p level with Ge, mean held fixed: 2.6778 eV
tau at 90 deg, sigma only: no Ge 0.00 meV; Ge -43.72 meV
tau at 98 deg, sigma only: no Ge -47.18 meV; Ge -90.80 meV
Largest weak-hopping formula error: 2.24e-05 of largest term
Fourth-order terms at example angle, sigma only (meV): no Ge; Ge
  Cu double occupancy: 4.19; 15.52
  different oxygens: 5.09; 28.34
  same-O singlet: 89.95; 104.43
  same-O triplet: -98.01; -101.12
  sum: 1.22; 47.17
Diagonalized J (meV): no Ge; split levels; explicit Ge
  sigma bonds only: 1.88; 20.67; 31.82
  + Cu-O pi: 23.55; 55.24; 68.79
  + direct exchange: -19.62; -1.88; 10.37
  + O-O hopping: -7.59; 7.82; 22.54
  all three: -17.97; 14.83; 36.12
J at 90 deg, sigma only: equal -5.25 meV; split 0.59 meV
Splitting for J=0 at 90 deg, sigma only: 0.827 eV
Crossing angle, all three: no Ge 100.79 deg; split 96.26 deg
J with reversed splitting, all three: -35.81 meV
J with explicit Ge, mean not readjusted: 22.66 meV
J with explicit Ge tilted 20 deg: 29.68 meV
With Cu-O repulsion 1.00 eV: no Ge -22.39 meV; split 24.21 meV
Cu2O6 cell: no Ge 18.54 meV; split 66.30 meV
Cell shift Cu2O2 to Cu2O6: no Ge 36.51 meV; split 51.48 meV
Main explicit-Ge J: 36.12 meV = 419.2 K
\end{verbatim}
